## Question: Where does the factor $W/\bar x$ in the threshold voltage come from, and why can't it drop below 1?

I have an n-channel MOS structure with an undoped 10 nm epitaxial Si layer on a heavily doped p-type screening layer. The equivalent oxide thickness (EOT) is 1.2 nm. For a uniformly doped body I can write $|Q_B|=\sqrt{2q\varepsilon_s N\psi_s}$, but here there is no single $N$ to put in. A colleague gave me this instead:

$$V_T=V_{FB}+\phi_0+(m-1)(\phi_0+V_{SB})\frac{W}{\bar x},\qquad m-1=\frac{\varepsilon_s}{C_{ox}W},$$

with $\bar x$ the centroid of the depletion charge. He says that $W/\bar x$ is 2 for uniform doping, and that without counter-doping it has a minimum of 1, which belongs to the "ground plane". Can this be derived in two ways that don't lean on each other? What does each way assume? And how close does my stack come to 1?

## Answer

The factor $W/\bar x$ converts the position of the depletion charge into its amount. A given surface potential needs less charge if the charge lies deeper, and without counter-doping no depletion charge lies deeper than the depletion edge $W$. At fixed $W$ and fixed surface potential, the ground plane therefore has the least depletion charge and the lowest threshold.

### Conventions

- Depth $x$ runs from the oxide interface ($x=0$) into the silicon. All quantities depend on $x$ alone, and charges are per unit area.
- $N(x)$ is the net acceptor density, fully ionised. Counter-doping means $N<0$ somewhere in the depletion region.
- The silicon is depleted for $0<x<W$, with charge density $-qN(x)$. Beyond $W$ it is neutral, uniformly doped and at potential zero. A charge sheet at $x=W$ counts as part of the depletion charge.
- $\psi(x)$ is the potential relative to the neutral body, and $\psi_s=\psi(0)$.
- $V_{FB}$ is the gate-body voltage that balances the work-function difference and the fixed oxide charge. At this voltage the model has $\psi_s=0$ and no silicon charge.
- The third terminal, the source, contacts the inversion layer and sits at $V_{SB}\ge 0$ above the body. Threshold is defined by $\psi_s=\phi_0+V_{SB}$ with a fixed $\phi_0>0$. The inversion charge is left out of the charge balance at that point.
- $V_T$ is the gate-source voltage at threshold, so $V_T=V_{GB}-V_{SB}$.

The magnitude and centroid of the depletion charge are

$$|Q_B|=q\int_0^W N\,dx,\qquad \bar x=\frac{\int_0^W xN\,dx}{\int_0^W N\,dx},$$

where the total charge is taken to be negative, so that $\int_0^W N\,dx>0$.

### Route 1: the first moment of Poisson's equation

This route looks at the final state alone.

**Step 1: surface potential.** In the depleted silicon Poisson's equation reads

$$\frac{d^2\psi}{dx^2}=\frac{qN(x)}{\varepsilon_s}.$$

Just beyond the depletion edge both $\psi$ and $d\psi/dx$ vanish. Multiply the equation by $x$ and integrate over the depletion region. Integration by parts turns the left side into

$$\int_0^W x\,\frac{d^2\psi}{dx^2}\,dx=\Big[x\frac{d\psi}{dx}\Big]_0^W-\int_0^W\frac{d\psi}{dx}\,dx=0-\big(0-\psi_s\big)=\psi_s .$$

The bracket vanishes at $W$ because the field is zero there, and at $0$ because of the factor $x$. The right side is $q\int xN\,dx/\varepsilon_s=|Q_B|\bar x/\varepsilon_s$. Hence

$$\boxed{|Q_B|=\frac{\varepsilon_s\psi_s}{\bar x}}$$

The doping profile enters through its centroid and in no other way.

**Step 2: gate voltage.** By Gauss's law the displacement at the silicon surface equals $|Q_B|$. The same displacement crosses the oxide, since the fixed oxide charge is already accounted for in $V_{FB}$. The additional oxide drop is therefore $|Q_B|/C_{ox}$, and

$$V_{GB}=V_{FB}+\psi_s+\frac{|Q_B|}{C_{ox}}.$$

**Step 3: threshold.** Set $\psi_s=\phi_0+V_{SB}$ and subtract $V_{SB}$:

$$V_T=V_{FB}+\phi_0+\frac{\varepsilon_s}{C_{ox}\bar x}(\phi_0+V_{SB}).$$

Multiplying and dividing the last term by $W$ gives

$$V_T=V_{FB}+\phi_0+(m-1)(\phi_0+V_{SB})\frac{W}{\bar x},\qquad m-1=\frac{\varepsilon_s}{C_{ox}W}.$$

**Step 4: the bound.** From the definition of the centroid,

$$W-\bar x=\frac{\int_0^W (W-x)N\,dx}{\int_0^W N\,dx}.$$

Without counter-doping $N\ge0$, so the integrand in the numerator is nowhere negative. Therefore $\bar x\le W$ and $W/\bar x\ge1$. Equality requires $(W-x)N$ to vanish throughout, which puts all the charge in a sheet at $x=W$. That sheet is the ideal ground plane.

**Step 5: examples.** For a profile $N\propto x^n$ with $n\ge0$ the integrals give $\bar x=W(n+1)/(n+2)$, so

$$\frac{W}{\bar x}=\frac{n+2}{n+1}.$$

Uniform doping is $n=0$ and gives 2. As $n\to\infty$ the charge crowds against the edge and the ratio tends to 1. The value 2 is no upper limit: for $N\propto W-x$, with the charge piled towards the surface, $\bar x=W/3$ and the ratio is 3.

Counter-doping can break the bound. Take an acceptor sheet of dose $S$ at $W$ and a depleted donor sheet of dose $fS$ at depth $gW$, with $0<f<1$ and $0\le g<1$. Then

$$\bar x-W=W\,\frac{f(1-g)}{1-f}>0,$$

and $W/\bar x$ is less than 1.

### Route 2: charging the structure layer by layer

This route uses neither Poisson's differential equation nor a centroid to reach the bound. It builds up the charge from the reference state $V_{GB}=V_{FB}$ and follows the gate voltage.

**Step 1: one increment.** Let the charge be in place down to a depth $w$. Now add a sheet $-dQ$ at $w$ and its counter-charge $+dQ$ on the gate. The two sheets form a parallel-plate capacitor, with the displacement $dQ$ between them and no added field outside. The drop across the silicon part is the change in surface potential,

$$d\psi_s=\frac{w}{\varepsilon_s}\,dQ,$$

and the drop across the oxide is $dQ/C_{ox}$. Electrostatics with fixed permittivities is linear, so these drops add to those already present. Eliminating $dQ$ gives

$$dV_{GB}=d\psi_s+\frac{dQ}{C_{ox}}=\Big(1+\frac{\varepsilon_s}{C_{ox}\,w}\Big)d\psi_s .$$

With $w=W$ the bracket is $m$. So $m$ is the change in gate voltage per change in surface potential when the charge is added at the final edge.

**Step 2: the sum.** Move $w$ from the surface to $W$ and lay down $dQ=qN(w)\,dw$ at each depth. Without counter-doping every increment raises $\psi_s$ or leaves it unchanged, so $\psi_s$ can serve as the integration variable. An undoped layer adds no charge, and $w$ jumps across it at constant $\psi_s$. At a charge sheet $\psi_s$ rises while $w$ stands still. Integrating up to $\psi_s=\phi_0+V_{SB}$ and subtracting $V_{SB}$,

$$V_T=V_{FB}+\phi_0+\int_0^{\phi_0+V_{SB}}\frac{\varepsilon_s}{C_{ox}\,w(\psi)}\,d\psi .$$

Taking out the value of the integrand at the final edge gives

$$V_T=V_{FB}+\phi_0+(m-1)(\phi_0+V_{SB})\left\langle\frac{W}{w}\right\rangle,$$

where the angle brackets denote the average over the surface potential during charging.

**Step 3: the bound.** Every layer is laid at $w\le W$, so each value of $W/w$ in the average is at least 1, and so is the average. It equals 1 if the whole potential is built up with $w=W$, which means that all the charge sits at the edge. This is the ground plane again.

**Step 4: the average is $W/\bar x$.** Rewrite the increment as $d\psi/w=dQ/\varepsilon_s$ and sum it:

$$\int\frac{d\psi}{w}=\frac{|Q_B|}{\varepsilon_s}.$$

Now sum the increment as it stands:

$$\psi_s=\frac1{\varepsilon_s}\int w\,dQ=\frac{|Q_B|\,\bar x}{\varepsilon_s},$$

because $\int w\,dQ/|Q_B|$ is the mean depth of the charge. Dividing the first sum by the second gives $\langle 1/w\rangle=1/\bar x$. The potential-weighted mean of $1/w$ is the reciprocal of the charge-weighted mean of $w$, and the colleague's formula follows.

**Step 5: examples.** For uniform doping $\psi\propto w^2$, so $w=W\sqrt{s}$ with $s=\psi/\psi_s$, and

$$\left\langle\frac Ww\right\rangle=\int_0^1\frac{ds}{\sqrt s}=2 .$$

For $N\propto x^n$ one has $\psi\propto w^{n+2}$, and the average of $s^{-1/(n+2)}$ is $(n+2)/(n+1)$, as in Route 1.

**A by-product.** Raising $V_{SB}$ raises the upper limit of the integral in Step 2. For a fixed doping profile,

$$\frac{dV_T}{dV_{SB}}=\frac{\varepsilon_s}{C_{ox}W}=m-1,$$

with $W$ taken at the bias in question. The factor $W/\bar x$ is absent from this slope, because the new charge enters at the edge.

### What each route assumes

Both routes share the conventions above: one dimension, constant $\varepsilon_s$, a depleted region with a sharp edge, a fixed $\phi_0$, and no inversion charge at threshold. Both use $N\ge0$ to prove the bound. They differ in the rest.

| | Route 1 | Route 2 |
|---|---|---|
| Starting point | Poisson's equation in the final state | parallel-plate capacitor and superposition |
| Condition at the edge | $\psi=0$ and $d\psi/dx=0$ at $W$ | each added sheet is balanced by charge on the gate |
| Reference state | enters through $V_{FB}$ in the gate equation | starting point of the charging path |
| Sign of $N$ in the formula for $V_T$ | free, if the total charge is negative | $N\ge0$, so that $\psi_s$ can be the integration variable |
| Reason for the bound | the centroid lies no deeper than $W$ | no layer is added deeper than $W$ |

The intermediate states of Route 2 are charge distributions, and none of them has to be an equilibrium state of the device. With donors in the depletion region some increments lower $\psi_s$, and $w$ need no longer be a single-valued function of $\psi$. The sum over charge, $\psi_s=\int w\,dQ/\varepsilon_s$, survives this and leads back to the formula of Route 1.

### Your stack

Model the undoped layer as $N=0$ for $0<x<d$, with $d$ = 10 nm, and the screening layer as $N=N_s$ for $x>d$. The charge then fills the interval from $d$ to $W$ evenly, so

$$\bar x=\frac{d+W}{2},\qquad \frac{W}{\bar x}=\frac{2W}{W+d}.$$

Inserting $|Q_B|=qN_s(W-d)$ into $|Q_B|\bar x=\varepsilon_s\psi_s$ gives

$$W=\sqrt{d^2+\frac{2\varepsilon_s\psi_s}{qN_s}} .$$

For silicon I use the compiled static dielectric constant 11.7 (300 K, Ioffe Institute). The EOT is converted with an assumed relative permittivity of 3.9 for the reference oxide, which gives $C_{ox}$ = 0.0288 F/m². The remaining inputs are assumed model parameters: $N_s$ = 10¹⁹ cm⁻³, $\phi_0$ = 1.0 V and $V_{FB}$ = −0.9 V. The thresholds below belong to this model.

At $V_{SB}=0$ the depletion edge lies at $W$ = 15.1 nm and the centroid at $\bar x$ = 12.6 nm. With $m-1$ = 0.238, the three profiles below share the same $W$ and the same $\psi_s$:

| Profile | $W/\bar x$ | $\lvert Q_B\rvert/q$ (cm⁻²) | $V_T$ (V) |
|---|---|---|---|
| uniform, $N$ = 5.64 × 10¹⁸ cm⁻³ | 2 | 8.54 × 10¹² | 0.575 |
| undoped layer on screening layer | 1.20 | 5.14 × 10¹² | 0.386 |
| ideal ground plane at $W$ | 1 | 4.27 × 10¹² | 0.338 |

Your stack lies nearer to the ground plane than to uniform doping. What keeps it from 1 is the depletion of the screening layer over the thickness $W-d$ = 5.14 nm.

Among profiles without counter-doping, the ground plane has the least depletion charge and the lowest threshold **at fixed $W$ and fixed surface potential**. If you keep $d$ and raise $N_s$, then $W$ shrinks towards $d$ and the ratio tends to 1. The depletion charge, however, is $|Q_B|=2\varepsilon_s\psi_s/(W+d)$, which grows as $W$ shrinks. With $\phi_0$ and $V_{FB}$ held at the same values, and two further assumed dopings:

| $N_s$ (cm⁻³) | $W$ (nm) | $W/\bar x$ | $V_T$ (V) |
|---|---|---|---|
| 5 × 10¹⁸ | 18.9 | 1.31 | 0.349 |
| 10¹⁹ | 15.1 | 1.20 | 0.386 |
| 4 × 10¹⁹ | 11.5 | 1.07 | 0.435 |
| limit $N_s\to\infty$ | 10 | 1 | 0.460 |

The ratio falls down the table while the threshold rises, because $m-1$ grows faster than $W/\bar x$ falls.

Finally, the source bias. At $V_{SB}$ = 0.5 V the edge moves to 17.1 nm and the threshold rises by 111 mV. The slope $m-1$ goes from 0.238 to 0.210 over this range, and the rise lies between the values that these two slopes would give. For an ideal ground plane $W$ does not move, so $m-1$ is constant and $V_T$ is a straight line in $V_{SB}$.